# Sharing Selenium among the Bridges of a GeSe4 Glass

**Problem.** In a chemically ordered GeSe$_4$ glass every germanium atom has four bonds, every selenium atom has two, and there are no Ge–Ge bonds. Any two bonded neighbours in the germanium skeleton are therefore joined by a bridge Ge–(Se)$_n$–Ge with $n\ge 1$. Dangling bonds are absent, and the selenium held in rings or chains that touch no germanium is negligible. Selenium atoms are identical, and all distinct ways of sharing them among the bridges are equally likely.

(a) What is the mean number of selenium atoms in a bridge?

(b) In a large network, what fraction of the bridges contains just one selenium atom?

(c) A film cell measures 20 nm × 20 nm × 10 nm. How many single-selenium bridges does it hold, by how much does that number fluctuate from cell to cell at fixed composition, and which neglected effects matter more than this fluctuation?

## A tempting solution

Let there be $G$ germanium atoms. They have $4G$ bond ends, and each bridge uses two of them, so the number of bridges is

$$M=\frac{4G}{2}=2G .$$

The formula GeSe$_4$ gives $N=4G$ selenium atoms. The mean is

$$\langle n\rangle=\frac{N}{M}=\frac{4G}{2G}=2 .$$

For part (b), chemical order requires at least one selenium atom in each bridge. Put one there. This uses $M$ atoms and leaves $N-M=M$ surplus atoms. Since the selenium is distributed at random, throw each surplus atom into a bridge chosen with equal chance, independently of the others. A given bridge is missed by one atom with probability $1-1/M$, and by all $M$ of them with probability

$$P_{\text{throw}}(1)=\left(1-\frac1M\right)^{M}\longrightarrow \frac1e\approx 0.368 .$$

By this argument, a little over a third of the bridges contain one selenium atom.

## Where it fails

The mean is right. It used only the numbers of atoms and bond ends, so it holds however the selenium is shared out. It also holds if two GeSe$_4$ tetrahedra share an edge: they are then joined by two bridges with $n=1$, and both are counted.

The fault lies in the throwing. It is a legitimate random process, but it does not make all arrangements equally likely. The smallest case shows this. Take $M=2$ bridges and $N=4$ selenium atoms. The possible arrangements $(n_1,n_2)$ are

$$(1,3),\qquad (2,2),\qquad (3,1),$$

and the problem gives each the probability 1/3. Throwing two surplus atoms into two bridges has four equally likely outcomes. One leads to $(1,3)$, one to $(3,1)$, and two lead to $(2,2)$, because either atom may go to either bridge. The probabilities are now 1/4, 1/2 and 1/4, and the even sharing is favoured.

In general, let bridge $i$ receive $k_i=n_i-1$ surplus atoms. The number of throws that produce a given arrangement is

$$\frac{M!}{k_1!\,k_2!\cdots k_M!}.$$

The factorials in the denominator reduce the weight of long bridges. They appear because the throw records which atoms fell into a bridge but not their order along it. In a chain, order matters: if the atoms were labelled, Ge–Se$_a$–Se$_b$–Ge and Ge–Se$_b$–Se$_a$–Ge, between the same two germanium bond ends, would be different networks. Once order is counted, every arrangement $(n_1,\dots,n_M)$ can be filled by labelled atoms in the same number of ways, $N!$, since it always offers $N$ distinct places. The equal weights of the problem are thus what one obtains by treating all labelled networks alike.

## The right solution

**Counting arrangements.** Lay the $N$ selenium atoms in a row and cut the row into $M$ non-empty pieces, one for each bridge in turn. There are $N-1$ gaps between atoms, and $M-1$ of them must be cut. The number of arrangements is

$$\Omega=\binom{N-1}{M-1}.$$

Now fix one particular bridge at $n$ atoms. The other $N-n$ atoms must be cut into $M-1$ pieces, which needs $M-2$ cuts in $N-n-1$ gaps. Hence

$$P(n)=\frac{\binom{N-n-1}{M-2}}{\binom{N-1}{M-1}} .$$

For $n=1$, use the identity

$$\binom{N-1}{M-1}=\frac{N-1}{M-1}\binom{N-2}{M-2},$$

so that

$$P(1)=\frac{M-1}{N-1}.$$

With $N=2M$ this becomes

$$P(1)=\frac{M-1}{2M-1}=\frac12-\frac{1}{2(2M-1)}\longrightarrow\frac12 .$$

Half the bridges of a large network contain just one selenium atom. For the small case $M=2$, the formula gives 1/3, as found above. For $M=4$ and $N=8$ there are 35 arrangements and $P(1)=3/7\approx0.429$, whereas throwing gives $(3/4)^4\approx0.316$.

The rest of the distribution follows from the ratio of successive terms. Since $\binom{a-1}{b}/\binom{a}{b}=(a-b)/a$, setting $a=N-n-1$ and $b=M-2$ gives

$$\frac{P(n+1)}{P(n)}=\frac{N-M-n+1}{N-n-1}=\frac{M-n+1}{2M-n-1}\longrightarrow\frac12$$

for fixed $n$ and large $M$. Starting from $P(1)=1/2$, we have

$$P(n)=\frac{1}{2^{n}} .$$

These probabilities add up to 1, and $\sum_n n/2^n=2$ recovers the mean.

**The same result from bond ends.** The selenium atoms have $8G$ bond ends. Chemical order sends all $4G$ germanium ends to selenium, so $4G$ selenium ends are attached to germanium and the other $4G$ to selenium. Step from a germanium atom onto the first selenium atom of a bridge. In a large random network the other end of that atom is attached to germanium with probability 1/2, and the bridge then stops at $n=1$. Otherwise one steps to the next selenium atom and the same chance applies, which again gives $P(n)=2^{-n}$.

A network of 40 000 germanium atoms, simulated by pairing bond ends at random under chemical order, had 80 000 bridges with a mean of 2.000 selenium atoms. The fraction with one atom was 0.498, and with two atoms 0.253.

**Bridges are not atoms.** Half the bridges have one selenium atom, but they do not hold half the selenium. A bridge of length $n$ is counted with weight $n$ when one picks an atom, so the share of atoms in such bridges is $nP(n)/2$. For $n=1$ this is 1/4: one quarter of the selenium atoms have two germanium neighbours. Each longer bridge has two end atoms with one germanium neighbour each. Longer bridges are half of all bridges, so they supply on average $\tfrac12\times2=1$ such atom per bridge, out of two. That is one half of the selenium. The remaining quarter has only selenium neighbours. The simulated shares were 0.249, 0.502 and 0.249.

**Other compositions.** In Ge$_x$Se$_{1-x}$ there are $2x$ bridges and $1-x$ selenium atoms per atom of glass. The same counting gives, for a large network,

$$\langle n\rangle=\frac{1-x}{2x},\qquad P(1)=\frac{M}{N}=\frac{2x}{1-x},\qquad x\le\tfrac13 .$$

At $x=1/3$, which is GeSe$_2$, each bridge has one selenium atom and there is nothing left to distribute. Beyond that, germanium is in excess and chemical order without Ge–Ge bonds is impossible. As $x\to0$ the bridges become long selenium chains and single-atom bridges disappear.

## The film cell

The volume is $20\times20\times10=4000$ nm$^3$, or $4.0\times10^{-18}$ cm$^3$. With a rough density of 4.4 g/cm$^3$ and a molar mass of 388.51 g/mol for the unit GeSe$_4$,

$$G=\frac{4.4\times4.0\times10^{-18}}{388.51}\times6.022\times10^{23}\approx2.7\times10^{4}.$$

There are $M=2G\approx5.5\times10^4$ bridges, and half of them, about $2.7\times10^4$, have one selenium atom. The finite size of the cell lowers $P(1)$ by only $5\times10^{-6}$.

For the fluctuation we need the probability that two given bridges both have $n=1$. The other $N-2$ atoms are then cut into $M-2$ pieces, so

$$P(1,1)=\frac{\binom{N-3}{M-3}}{\binom{N-1}{M-1}}=\frac{(M-1)(M-2)}{(N-1)(N-2)}=\frac{M-2}{2(2M-1)},$$

where the last form uses $N=2M$. Let $S$ be the number of single-selenium bridges and write $p=P(1)$. Summing over bridges and over ordered pairs of different bridges gives

$$\operatorname{Var}S=Mp+M(M-1)P(1,1)-M^2p^2 .$$

From the expressions above, $(M-1)P(1,1)=p\,(M-2)/2$. Therefore

$$\operatorname{Var}S=Mp\left[1+\frac{M-2}{2}-\frac{M(M-1)}{2M-1}\right]
=Mp\,\frac{M}{2(2M-1)}\longrightarrow\frac M8 .$$

Independent bridges with $p=1/2$ would give $M/4$. The fixed supply of selenium halves this variance, because an excess of short bridges has to be balanced by longer ones elsewhere. For the cell, the standard deviation is $\sqrt{M/8}\approx83$ bridges, which is 0.3% of $S$ and corresponds to 0.0015 in the fraction $S/M$. This figure assumes that every cell holds exactly the same numbers of germanium and selenium atoms. If instead each of the $1.36\times10^5$ atoms of a cell were germanium independently with probability 0.2, the standard deviation would be about 340 bridges, or 0.004 in the fraction. A change of 0.05 g/cm$^3$ in the rough density moves $S$ itself by about 310.

## What the model neglects

**Composition.** If the germanium fraction is 0.19 instead of 0.20, $P(1)$ falls to 0.469; at 0.21 it rises to 0.532. An error of one atomic percent thus moves the fraction by about 0.03, some twenty times the statistical spread.

**A preference for some bridges.** Suppose a single-selenium bridge has an extra free energy $e$, and that the bridge distribution was frozen in at temperature $T$. Its weight is multiplied by $w=e^{-e/kT}$, where the base of the exponential is Euler's number. In a large network the other bridges act as a reservoir: each atom taken from them changes their statistical weight by a common factor $z$. Hence

$$P(1)=A\,wz,\qquad P(n)=A\,z^n\quad(n\ge2).$$

The constant $A$ normalizes the distribution, and $z$ must keep the mean at 2. The condition $\sum_n nP(n)=2\sum_n P(n)$ reads

$$wz+\frac{z}{(1-z)^2}-z=2wz+\frac{2z^2}{1-z}.$$

Divide by $z$ and put $q=1-z$. Since $2z/(1-z)=2/q-2$,

$$\frac1{q^2}-\frac2q+1=w
\quad\Rightarrow\quad \frac1q=1+\sqrt w ,$$

with the positive root because $q<1$. Then $z/(1-z)=1/q-1=\sqrt w$, and

$$P(1)=\frac{w}{w+z/(1-z)}=\frac{\sqrt w}{1+\sqrt w}.$$

For $w=1$ this is 1/2. Take a rough freezing temperature of 440 K, where $kT=0.038$ eV. A trial offset of $e=-0.02$ eV gives $P(1)=0.566$, and $+0.02$ eV gives 0.434. An energy of about half $kT$ is enough to shift the fraction by 0.07, while the mean stays at 2.

**Broken chemical order.** Let $D$ be the energy cost of turning two Ge–Se bonds into one Ge–Ge and one Se–Se bond, and let there be $g$ Ge–Ge bonds per germanium atom. Counting bond ends leaves $4-2g$ Ge–Se bonds and $2+g$ Se–Se bonds per germanium atom. If the numbers of Ge–Ge, Ge–Se and Se–Se bonds are $a$, $b$ and $c$, the bond ends can be paired in

$$W=\frac{(4G)!\,(8G)!}{2^{a}a!\;b!\;2^{c}c!}$$

ways. One exchange changes $a,b,c$ by $+1,-2,+1$ and multiplies $W$ by $b^2/(4ac)$ for large numbers. At the most probable numbers of bonds this gain balances the factor $K=e^{-D/kT}$, so $4ac=Kb^2$, or

$$g(2+g)=K(2-g)^2 .$$

A germanium end now meets selenium with probability $(4-2g)/4$, and the other end of that selenium atom meets germanium with probability $(4-2g)/8$. Counting direct Ge–Ge links as bridges with $n=0$,

$$P(1)=\frac{(4-2g)^2}{32}.$$

A trial cost of 0.2 eV at 440 K gives $g=0.010$ and $P(1)=0.495$. For small $K$ one has $g\approx2K$, and $P(1)$ falls by about $K$. At the trial cost this is 0.005, larger than the spread of 0.0015, but it drops below the spread once $D$ exceeds about 0.25 eV. Pauling's electronegativity rule suggests $D\approx2\,(2.55-2.01)^2\approx0.6$ eV, for which the equilibrium shift is of order $10^{-7}$. Broken order then matters only if a film holds far more Ge–Ge bonds than this equilibrium allows.

**Selenium outside the bridges.** If a share $f$ of the selenium sits in germanium-free rings, only $(1-f)N$ atoms are available. The mean becomes $2(1-f)$ and $P(1)=1/[2(1-f)]$. For a trial share of 5% these are 1.90 and 0.526. Unlike an energetic preference among bridges, this loss changes the mean at fixed composition.

**Surfaces.** A layer 0.5 nm deep, roughly the length of a bridge, makes up 19% of the cell volume. Bridges there may end on an electrode or an oxide, and the bulk count need not apply. If bridges are shared in proportion to volume and the layer's own fraction could be anything from 0 to 1, the cell average would lie between 0.41 and 0.59.

**The real material.** The cell has the size of a small memory or selector element, and its density and freezing temperature are rough values for this glass. The trial energies and ring share show sensitivities; they are not measured properties of GeSe$_4$. Equal weighting is an assumption that a real film need not obey, since strain, bonding energies and the method of deposition can all favour some bridges over others. Composition and mean bridge length cannot reveal this, because quite different distributions share the mean of 2. Random pairing of bond ends also yields almost no edge-sharing tetrahedra in a large network, whereas real germanium selenide glasses contain them, and their bridges have $n=1$. Germanium selenide films used with silver in conductive-bridge memories need a separate count, as silver adds bonds of its own. Nor does $P(n)$ give a density of gap states: it describes a network in which every atom has its normal number of bonds, and the electronic levels of defects require a further calculation.

## Values computed for the example and the checks

```
RANDOM NETWORK, GeSe4
simulated Ge atoms: 40000
simulated bridges: 80000
simulated mean Se per bridge: 2.0000
P(1): formula 0.5000, simulated 0.4980
P(2): formula 0.2500, simulated 0.2526
P(3): formula 0.1250, simulated 0.1263
P(4): formula 0.0625, simulated 0.0611
P(5): formula 0.0312, simulated 0.0306
P(6): formula 0.0156, simulated 0.0156
simulated share of Se in Ge-free rings: 1.9e-05
simulated share of Se with 2 Ge neighbours: 0.2490
simulated share of Se with 1 Ge neighbours: 0.5020
simulated share of Se with 0 Ge neighbours: 0.2490
COUNTING ARRANGEMENTS
M = 4, N = 8: 35 arrangements, P(1) = 0.4286
same M, N, independent throwing: P(1) = 0.3164
large M, independent throwing: simulated P(1) = 0.3681, 1/e = 0.3679
FILM CELL
side 20 nm, thickness 10 nm, volume 4000 nm3
density (rough): 4.4 g/cm3
molar mass of GeSe4: 388.51 g/mol
Ge atoms: 27281
bridges: 54562
single-Se bridges: 27281
standard deviation of that number: 83
simulated variance / M: 0.1246 (formula 0.1250)
finite-size shift of P(1): -4.6e-06
NEGLECTED EFFECTS
freezing temperature (rough): 440 K, kT = 0.0379 eV
bridge offset -0.02 eV: P(1) = 0.566
bridge offset +0.02 eV: P(1) = 0.434
bond-exchange cost 0.2 eV: Ge-Ge bonds per Ge = 0.0101, P(1) = 0.495
Se share in rings 0.05: mean = 1.90, P(1) = 0.526
Ge fraction 0.19: mean = 2.132, P(1) = 0.469
Ge fraction 0.21: mean = 1.881, P(1) = 0.532
cell volume within 0.5 nm of surface: 0.188
```
